**Flexoelectric coefficients: Kogan's scale, an ion chain and rigid silicon atoms**

The flexocoupling voltage f = μ/(ε0χ) has the scale e/(4πε0a), where μ is the polarization per unit strain gradient at zero field, χ the susceptibility and a an atomic length. For a from 2 to 4 Å this is 7.2 to 3.6 V, and e/a is 0.80 to 0.40 nC/m. The program solves a finite chain of alternating ions atom by atom, separately for a mechanical load and for a field, and asserts that χ, f and the open-circuit field agree with the derived formulas. When the spring between unlike ions is softened a hundredfold, χ and μ both grow by 100 and f stays at 3.0 V; when the charge is doubled, χ grows by 4 and μ by 2. Unequal loads on the two kinds of ion change f and can reverse its sign. For silicon, modelled as rigid neutral atoms with a Hartree–Fock density, the program sums atomic potentials over planes of slowly varying spacing and asserts that the field per unit gradient equals the mean inner potential, 13.7 V. With a rough relative permittivity of 12 this gives μ ≈ −1.5 nC/m and f ≈ −15 V. The program asserts that both magnitudes lie within a factor of ten of Kogan's scales at the bond length; the output shows factors of 2.1 and 2.4.

## Program and output

```python
"""Order of magnitude of flexoelectricity.

Result under test: with P = eps0*chi*E + mu*g (g = strain gradient), the
flexocoupling voltage f = mu/(eps0*chi) has the scale e/(4 pi eps0 a), a few
volts for an atomic length a, and mu grows in proportion to chi when the polar
displacement softens at fixed charges and fixed gradient forces.

Ion chain: A (charge -q) and B (charge +q) alternate, repeat length a, cell
volume a^3, springs K_AB (neighbours), K_AA and K_BB (like ions).
Silicon: rigid neutral atoms; phi0 = e<r^2>/(6 eps0 v) is the mean inner
potential, <r^2> is summed over electrons, v is the volume per atom.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf

e, eps0 = const.e, const.epsilon_0
angstrom = const.angstrom
bohr = const.physical_constants["Bohr radius"][0]
hartree_volt = const.physical_constants["Hartree energy in eV"][0]


def kogan_voltage(length):
    return e / (4 * np.pi * eps0 * length)


# ---------- Kogan's scale ----------
print("KOGAN SCALE")
for length_A in (2.0, 3.0, 4.0):
    length = length_A * angstrom
    f_scale = kogan_voltage(length)
    # the same voltage from the Hartree energy and the Bohr radius
    assert np.isclose(f_scale, hartree_volt * bohr / length, rtol=1e-7)
    assert 1 < f_scale < 10
    print(f"a = {length_A:.1f} A: e/a = {e/length*1e9:.3f} nC/m, "
          f"e/(4 pi eps0 a) = {f_scale:.2f} V")
print(f"a giving 10 V: {kogan_voltage(1.0)/10/angstrom:.2f} A; "
      f"a giving 1 V: {kogan_voltage(1.0)/angstrom:.2f} A")
a = 4.0 * angstrom
print(f"chi at which mu equals e/a: {e/a/(eps0*kogan_voltage(a)):.2f}")
for chi_value in (10, 1000):
    mu_value = eps0 * chi_value * kogan_voltage(a)
    print(f"a = 4.0 A, chi = {chi_value}: mu = {mu_value*1e9:.2f} nC/m")
thickness, plate_gradient = 1e-3, 1.0
print(f"plate: thickness {thickness*1e3:.0f} mm, gradient "
      f"{plate_gradient:.0f} 1/m, strain difference "
      f"{thickness*plate_gradient:.0e}")
print(f"plate: f times strain difference (a = 4.0 A) = "
      f"{kogan_voltage(a)*thickness*plate_gradient*1e3:.2f} mV")

# ---------- finite ion chain, solved atom by atom ----------
# End disturbances decay over about 6 cells for the softest K_AB used below,
# so the middle of a 300-cell chain is free of them to well below 1e-5.
n_cells = 300
n_atoms = 2 * n_cells + 1
is_A = np.arange(n_atoms) % 2 == 0
cell_volume = a**3
K_AA, K_BB = 4.0, 10.0


def solve_chain(K_AB, q, load_A, load_B, field):
    """Return (strain gradient, polarization) in the middle of the chain."""
    stiffness = np.zeros((n_atoms, n_atoms))
    for i in range(n_atoms):
        for step in (1, 2):
            j = i + step
            if j < n_atoms:
                k = K_AB if step == 1 else (K_AA if is_A[i] else K_BB)
                stiffness[i, i] += k
                stiffness[j, j] += k
                stiffness[i, j] -= k
                stiffness[j, i] -= k
    force = np.where(is_A, load_A - q * field, load_B + q * field)
    u = np.zeros(n_atoms)          # both end atoms are held fixed
    u[1:-1] = np.linalg.solve(stiffness[1:-1, 1:-1], force[1:-1])
    m = n_cells + 1                # a B ion near the middle
    assert not is_A[m]
    smooth_A = (-u[m-3] + 9*u[m-1] + 9*u[m+1] - u[m+3]) / 16
    gradient = (u[m+1] - 2*u[m-1] + u[m-3]) / a**2
    return gradient, q * (u[m] - smooth_A) / cell_volume


def measure(K_AB, q, asymmetry):
    """Measure chi and mu separately; the load aims at gradient 1/m."""
    total = -a**2 * (K_AA + K_BB + K_AB / 2)
    load_A = total * (1 - asymmetry) / 2
    load_B = total * (1 + asymmetry) / 2
    gradient, p_load = solve_chain(K_AB, q, load_A, load_B, 0.0)
    assert np.isclose(gradient, 1.0, rtol=1e-5)
    chi = solve_chain(K_AB, q, 0.0, 0.0, 1.0)[1] / eps0
    mu = p_load / gradient
    f = mu / (eps0 * chi)
    f_formula = a**2 / (2*q) * (K_BB - K_AA
                                - asymmetry * (K_AA + K_BB + K_AB/2))
    assert np.isclose(chi, q**2 / (2*K_AB*cell_volume*eps0), rtol=1e-5)
    assert np.isclose(f, f_formula, rtol=1e-5)
    # open circuit: find the field for which eps0*E + P vanishes
    p_unit = solve_chain(K_AB, q, load_A, load_B, 1.0)[1]
    E_open = -p_load / (eps0 + p_unit - p_load)
    p_open = solve_chain(K_AB, q, load_A, load_B, E_open)[1]
    assert abs(eps0 * E_open + p_open) < 1e-6 * abs(p_load)
    assert np.isclose(E_open, -f_formula * chi / (1 + chi), rtol=1e-5)
    return chi, mu, f, E_open


print("ION CHAIN")
print(f"a = {a/angstrom:.1f} A, q = 1 e, K_AA = {K_AA:.0f} N/m, "
      f"K_BB = {K_BB:.0f} N/m")
print(f"Coulomb spring scale e^2/(4 pi eps0 a^3) = "
      f"{e*kogan_voltage(a)/a**2:.2f} N/m")
soft = {}
for K_AB in (4.0, 0.4, 0.04):
    soft[K_AB] = measure(K_AB, e, 0.0)
    chi, mu, f, E_open = soft[K_AB]
    print(f"K_AB = {K_AB:.2f} N/m: chi = {chi:.2f}, mu = {mu*1e9:.3f} nC/m, "
          f"f = {f:.3f} V")
    print(f"   open-circuit field at gradient 1/m = {E_open:.3f} V/m")
chi_ratio = soft[0.04][0] / soft[4.0][0]
mu_ratio = soft[0.04][1] / soft[4.0][1]
assert np.isclose(chi_ratio, mu_ratio, rtol=1e-4)
print(f"softest over stiffest: chi ratio {chi_ratio:.2f}, "
      f"mu ratio {mu_ratio:.2f}")
for K_AB in (4.0, 0.04):
    f_uneven = measure(K_AB, e, -1/3)[2]
    print(f"A loaded twice as much as B, K_AB = {K_AB:.2f} N/m: "
          f"f = {f_uneven:.3f} V")
f_reversed = measure(0.04, e, 0.6)[2]
assert f_reversed < 0
print(f"B loaded four times as much as A, K_AB = 0.04 N/m: "
      f"f = {f_reversed:.3f} V")
double = measure(0.4, 2*e, 0.0)
charge_chi_ratio = double[0] / soft[0.4][0]
charge_mu_ratio = double[1] / soft[0.4][1]
assert np.isclose(charge_chi_ratio, charge_mu_ratio**2, rtol=1e-5)
print(f"charge doubled, K_AB = 0.40 N/m: chi ratio {charge_chi_ratio:.2f}, "
      f"mu ratio {charge_mu_ratio:.2f}, f = {double[2]:.3f} V")

# ---------- silicon as a lattice of rigid atoms (atomic units) ----------
print("SILICON, RIGID ATOMS")
cubic_A, eps_r = 5.4, 12.0         # rough inputs
cubic = cubic_A * angstrom / bohr
volume = cubic**3 / 8
r2 = {}
for basis in ("cc-pvdz", "cc-pvtz"):
    mol = gto.M(atom="Si 0 0 0", basis=basis, spin=2, verbose=0)
    mf = scf.UHF(mol)
    mf.chkfile = None
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    density_matrix = np.asarray(mf.make_rdm1()).sum(axis=0)
    r2[basis] = np.einsum("ij,ji", mol.intor("int1e_r2"), density_matrix)
    print(f"UHF/{basis}: <r^2> = {r2[basis]:.2f} bohr^2")
r2_atom = r2["cc-pvtz"]

# spherically averaged electron density on a radial grid
t, wt = np.polynomial.legendre.leggauss(600)
t, wt = (t + 1) / 2, wt / 2
r_max = 25.0
r, wr = r_max * t**2, 2 * r_max * t * wt
cos_t, w_cos = np.polynomial.legendre.leggauss(4)
density = np.zeros_like(r)
for c, w in zip(cos_t, w_cos):
    for angle in 2 * np.pi * np.arange(8) / 8:
        s = np.sqrt(1 - c*c)
        direction = np.array([s*np.cos(angle), s*np.sin(angle), c])
        ao = mol.eval_gto("GTOval_sph", r[:, None] * direction)
        density += w / 16 * np.einsum("pi,ij,pj->p", ao, density_matrix, ao)
assert np.isclose(np.sum(wr * 4*np.pi * r**2 * density), 14, rtol=1e-5)
assert np.isclose(np.sum(wr * 4*np.pi * r**4 * density), r2_atom, rtol=1e-5)


def plane_potential(z):
    """Potential of one neutral atom integrated over the plane at height z."""
    reach = np.maximum(r[None, :] - np.abs(z)[:, None], 0.0)
    return 4 * np.pi**2 * (reach**2 @ (wr * r * density))


# atomic planes along a cube axis with slowly varying spacing
spacing = cubic / 4
area = volume / spacing
gradient_au = 1e-4 / spacing
index = np.arange(-45, 46)
planes = index * spacing + gradient_au * (index * spacing)**2 / 2
x_gl, w_gl = np.polynomial.legendre.leggauss(400)


def cell_average(n):
    """Centre and mean potential of the gap between planes n and n+1."""
    left, right = planes[n + 45], planes[n + 46]
    x = (left + right) / 2 + (right - left) / 2 * x_gl
    total = np.zeros_like(x)
    for position in planes:
        if abs(position - left) < r_max + 2 * spacing:
            total += plane_potential(x - position)
    return (left + right) / 2, np.sum(w_gl * total) / (2 * area)


phi0 = 4 * np.pi * r2_atom / (6 * volume)
x_plus, phi_plus = cell_average(20)
x_minus, phi_minus = cell_average(-21)
field_per_gradient = -(phi_plus - phi_minus) / (x_plus - x_minus) / gradient_au
assert np.isclose((phi_plus + phi_minus) / 2, phi0, rtol=1e-3)
assert np.isclose(field_per_gradient, phi0, rtol=2e-3)

phi0_volt = phi0 * hartree_volt
mu_si = -eps0 * eps_r * phi0_volt
f_si = mu_si / (eps0 * (eps_r - 1))
bond = np.sqrt(3) / 4 * cubic_A * angstrom
ratio = abs(f_si) / kogan_voltage(bond)
assert 0.1 < ratio < 10
assert 0.1 < abs(mu_si) / (e / bond) < 10
print(f"rough inputs: cubic cell {cubic_A:.1f} A, eps_r {eps_r:.0f}")
print(f"volume per atom = {volume:.1f} bohr^3")
print(f"phi0 from <r^2> = {phi0_volt:.2f} V")
print(f"field per gradient from strained planes = "
      f"{field_per_gradient*hartree_volt:.2f} V")
print(f"mu = {mu_si*1e9:.2f} nC/m, f = {f_si:.2f} V")
print(f"bond length = {bond/angstrom:.2f} A: e/a = {e/bond*1e9:.2f} nC/m, "
      f"e/(4 pi eps0 a) = {kogan_voltage(bond):.2f} V")
print(f"|f| over Kogan scale = {ratio:.2f}; "
      f"|mu| over e/a = {abs(mu_si)/(e/bond):.2f}")
print("checks complete")
```

Output:

```
KOGAN SCALE
a = 2.0 A: e/a = 0.801 nC/m, e/(4 pi eps0 a) = 7.20 V
a = 3.0 A: e/a = 0.534 nC/m, e/(4 pi eps0 a) = 4.80 V
a = 4.0 A: e/a = 0.401 nC/m, e/(4 pi eps0 a) = 3.60 V
a giving 10 V: 1.44 A; a giving 1 V: 14.40 A
chi at which mu equals e/a: 12.57
a = 4.0 A, chi = 10: mu = 0.32 nC/m
a = 4.0 A, chi = 1000: mu = 31.87 nC/m
plate: thickness 1 mm, gradient 1 1/m, strain difference 1e-03
plate: f times strain difference (a = 4.0 A) = 3.60 mV
ION CHAIN
a = 4.0 A, q = 1 e, K_AA = 4 N/m, K_BB = 10 N/m
Coulomb spring scale e^2/(4 pi eps0 a^3) = 3.60 N/m
K_AB = 4.00 N/m: chi = 5.66, mu = 0.150 nC/m, f = 2.996 V
   open-circuit field at gradient 1/m = -2.546 V/m
K_AB = 0.40 N/m: chi = 56.62, mu = 1.502 nC/m, f = 2.996 V
   open-circuit field at gradient 1/m = -2.944 V/m
K_AB = 0.04 N/m: chi = 566.24, mu = 15.020 nC/m, f = 2.996 V
   open-circuit field at gradient 1/m = -2.991 V/m
softest over stiffest: chi ratio 100.00, mu ratio 100.00
A loaded twice as much as B, K_AB = 4.00 N/m: f = 5.659 V
A loaded twice as much as B, K_AB = 0.04 N/m: f = 5.329 V
B loaded four times as much as A, K_AB = 0.04 N/m: f = -1.204 V
charge doubled, K_AB = 0.40 N/m: chi ratio 4.00, mu ratio 2.00, f = 1.498 V
SILICON, RIGID ATOMS
UHF/cc-pvdz: <r^2> = 31.75 bohr^2
UHF/cc-pvtz: <r^2> = 31.93 bohr^2
rough inputs: cubic cell 5.4 A, eps_r 12
volume per atom = 132.8 bohr^3
phi0 from <r^2> = 13.70 V
field per gradient from strained planes = 13.70 V
mu = -1.46 nC/m, f = -14.94 V
bond length = 2.34 A: e/a = 0.69 nC/m, e/(4 pi eps0 a) = 6.16 V
|f| over Kogan scale = 2.43; |mu| over e/a = 2.12
checks complete
```
